**Equal biaxial strain in a magnetostrictive film: azimuth and perpendicular anisotropy**

For an isotropic film with free top surface, equal in-plane strain \(e_0\) changes the perpendicular anisotropy by \(\Delta K=-\tfrac32\lambda_s\sigma\), with \(\sigma=Ee_0/(1-\nu)\), and creates no azimuthal anisotropy. Here \(\lambda_s\) is the saturation magnetostriction, \(E\) Young's modulus and \(\nu\) the Poisson ratio; positive \(K\) favours the film normal. The program minimizes the elastic and magnetoelastic energy over the free strains and asserts that the result agrees with the derived formulas. It also asserts that the azimuthal energy stays flat when a second-order coupling is added, and that a cubic (110) film does acquire an in-plane axis. Equilibrium angles are found by direct minimization and compared with the closed expressions. For the rough CoFeB and PZT parameters, −400 ppm of equal strain changes \(K\) by 4.1 kJ/m³ and leaves the azimuth at the guide field. Opposite strains of the same magnitude turn the magnetization by 55.7°. The last part of the output gives rough sizes for some effects that the simple model neglects. Its thermal entry counts only the mismatch strain, not the change of magnetization and interface anisotropy with temperature. Its edge entry is for a spheroid; a flat disc of the same thickness and diameter gives about 0.87 kJ/m³.

## Verification by program

```python
"""
Result under test: equal biaxial in-plane strain e0 gives an isotropic
magnetostrictive film no azimuthal anisotropy, but changes its perpendicular
anisotropy by dK = -(3/2)*lambda_s*sigma, sigma = young*e0/(1-poisson).
Anisotropy energy is K*sin(theta)^2, theta measured from the film normal z.
m: unit magnetization; b1, b2: magnetoelastic constants (equal if isotropic);
c11, c12, c44: elastic constants; c2: optional second-order coupling.
The film strain is found by minimizing the energy over all strains that the
substrate leaves free. Internal units are SI. Material inputs are rough.
"""
import numpy as np
from scipy.constants import mu_0, k as boltzmann
from scipy.optimize import minimize, minimize_scalar

# Rough inputs: CoFeB film on a normally poled PZT plate
young, poisson, lambda_s = 160e9, 0.30, 30e-6
ms, thickness, k_interface = 1.0e6, 1.5e-9, 0.90e-3
d31, drive_field, plate_thickness = -200e-12, 2.0e6, 0.20e-3
guide, perpendicular_field = 5e-3, 30e-3
exchange, patch_diameter, temperature = 15e-12, 10e-6, 300.0
breakdown_field = 1.0e7
expansion_mismatch, temperature_change = 5e-6, 10.0
strain_imbalance = 0.05
k_in_plane, weak_guide = 2e3, 2e-3

shear = young / (2 * (1 + poisson))
c12 = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
c11 = c12 + 2 * shear
b_me = -3 * shear * lambda_s
isotropic = (c11, c12, shear, b_me, b_me, 0.0)
e0 = d31 * drive_field
z_axis = np.array([0.0, 0.0, 1.0])


def direction(theta, phi):
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])


def energy_density(strain, m, material):
    a11, a12, a44, b1, b2, c2 = material
    d = np.diag(strain)
    off = np.array([strain[0, 1], strain[0, 2], strain[1, 2]])
    mm = np.array([m[0] * m[1], m[0] * m[2], m[1] * m[2]])
    elastic = (0.5 * a11 * d @ d + 2 * a44 * off @ off
               + a12 * (d[0] * d[1] + d[0] * d[2] + d[1] * d[2]))
    coupling = b1 * d @ (m**2 - 1 / 3) + 2 * b2 * off @ mm
    sm = strain @ m
    return elastic + coupling + c2 * sm @ sm


def relax(fixed, modes, m, material):
    """Minimize a quadratic energy over amplitudes of the free strain modes."""
    h, n = 1e-3, len(modes)
    f0 = energy_density(fixed, m, material)
    plus = [energy_density(fixed + h * a, m, material) for a in modes]
    minus = [energy_density(fixed - h * a, m, material) for a in modes]
    gradient = (np.array(plus) - np.array(minus)) / (2 * h)
    hessian = np.zeros((n, n))
    for i in range(n):
        for j in range(i, n):
            both = energy_density(fixed + h * (modes[i] + modes[j]), m, material)
            hessian[i, j] = (both - plus[i] - plus[j] + f0) / h**2
            hessian[j, i] = hessian[i, j]
    amplitude = -np.linalg.solve(hessian, gradient)
    strain = fixed + sum(a * mode for a, mode in zip(amplitude, modes))
    return energy_density(strain, m, material), strain


def surface_modes(normal):
    return [0.5 * (np.outer(v, normal) + np.outer(normal, v)) for v in np.eye(3)]


z_modes = surface_modes(z_axis)


def film_energy(exx, eyy, m, material=isotropic, exy=0.0):
    fixed = np.array([[exx, exy, 0], [exy, eyy, 0], [0, 0, 0]], float)
    return relax(fixed, z_modes, m, material)[0]


# Free body: the coupling constant must reproduce lambda_s
free_modes = []
for i in range(3):
    for j in range(i, 3):
        mode = np.zeros((3, 3))
        mode[i, j] = mode[j, i] = 1.0
        free_modes.append(mode)
m_test = direction(0.8, 0.5)
across = np.cross(m_test, z_axis)
across /= np.linalg.norm(across)
free_strain = relax(np.zeros((3, 3)), free_modes, m_test, isotropic)[1]
assert np.isclose(m_test @ free_strain @ m_test, lambda_s, rtol=1e-7)
assert np.isclose(across @ free_strain @ across, -lambda_s / 2, rtol=1e-7)

# Azimuthal energy, including a second-order coupling
angles = np.linspace(0, np.pi, 37)
second_order = isotropic[:5] + (5e9,)


def azimuth_spread(exx, eyy, material, theta=np.pi / 2):
    return np.ptp([film_energy(exx, eyy, direction(theta, p), material)
                   for p in angles])


spread_equal = azimuth_spread(e0, e0, isotropic)
spread_unequal = azimuth_spread(e0, -e0, isotropic)
assert spread_equal < 1e-5
assert azimuth_spread(e0, e0, isotropic, 0.9) < 1e-5
assert azimuth_spread(e0, e0, second_order) < 1e-5
assert azimuth_spread(e0, e0, second_order, 0.9) < 1e-5
assert np.isclose(spread_unequal, abs(2 * b_me * e0), rtol=1e-7)
assert abs(azimuth_spread(e0, -e0 / 2, second_order)
           - azimuth_spread(e0, -e0 / 2, isotropic)) > 10
exy_test = 1.5e-4
general = np.array([film_energy(e0, -e0 / 2, direction(np.pi / 2, p),
                                exy=exy_test) for p in angles])
general_formula = b_me * (0.75 * e0 * np.cos(2 * angles)
                          + exy_test * np.sin(2 * angles))
assert np.ptp(general - general_formula) < 1e-5

# Perpendicular anisotropy and the two strain contributions
x_axis = direction(np.pi / 2, 0)


def perpendicular_constant(strain):
    return (film_energy(strain, strain, x_axis)
            - film_energy(strain, strain, z_axis))


sigma = young * e0 / (1 - poisson)
delta_k = -1.5 * lambda_s * sigma
delta_k_numeric = perpendicular_constant(e0) - perpendicular_constant(0)
assert np.isclose(delta_k_numeric, delta_k, rtol=1e-7)
fixed_equal = np.diag([e0, e0, 0.0])
no_coupling = (c11, c12, shear, 0.0, 0.0, 0.0)
ezz = relax(fixed_equal, z_modes, z_axis, no_coupling)[1][2, 2]
assert np.isclose(ezz, -2 * poisson * e0 / (1 - poisson), rtol=1e-7)
direct_part, poisson_part = b_me * e0, -b_me * ezz
assert np.isclose(direct_part + poisson_part, delta_k_numeric, rtol=1e-7)

# Strain caused by the magnetization itself
thetas = np.linspace(0, np.pi / 2, 46)
self_energy = np.array([film_energy(0, 0, direction(t, 0.4)) for t in thetas])
mz2 = np.cos(thetas)**2
self_formula = (-b_me**2 * (mz2 - 1 / 3)**2 / (2 * c11)
                - b_me**2 * mz2 * (1 - mz2) / (2 * shear))
assert np.allclose(self_energy, self_formula, atol=1e-5, rtol=0)

# Cubic films: (001) stays neutral in-plane, (110) does not
cubic = (250e9, 150e9, 100e9, -5e6, 5e6, 0.0)
assert azimuth_spread(e0, e0, cubic) < 1e-5
normal_110 = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
in_plane_110 = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
modes_110 = surface_modes(normal_110)


def difference_110(strain):
    fixed = strain * (np.eye(3) - np.outer(normal_110, normal_110))
    return (relax(fixed, modes_110, in_plane_110, cubic)[0]
            - relax(fixed, modes_110, z_axis, cubic)[0])


cubic_difference = difference_110(e0) - difference_110(0)
extra_strain = -2 * e0 * (cubic[0] + 2 * cubic[1]) / (
    cubic[0] + cubic[1] + 2 * cubic[2])
assert np.isclose(cubic_difference, extra_strain * (cubic[3] - cubic[4]) / 2,
                  rtol=1e-7)

# Equilibrium under magnetic fields (given as flux densities)
k_shape = 0.5 * mu_0 * ms**2
k_zero = k_interface / thickness - k_shape
k_strained = k_zero + delta_k
assert k_zero < 0 and k_strained < 0


def equilibrium(exx, eyy, field, ku=0.0, include_self=False):
    def total(x):
        m = direction(*x)
        strain_part = film_energy(exx, eyy, m)
        if not include_self:
            strain_part -= film_energy(0, 0, m)
        return (strain_part - k_zero * m[2]**2 - ku * m[0]**2
                - ms * np.dot(field, m))
    result = minimize(total, [1.2, 0.7], method="Nelder-Mead",
                      options={"xatol": 1e-7, "fatol": 1e-8, "maxiter": 1000})
    assert result.success
    m = direction(*result.x)
    return np.degrees(np.arcsin(m[2])), np.degrees(np.arctan2(m[1], m[0]))


saturation_before = 2 * abs(k_zero) / ms
saturation_after = 2 * abs(k_strained) / ms
only_z = [0, 0, perpendicular_field]
tilt_before = equilibrium(0, 0, only_z)[0]
tilt_after = equilibrium(e0, e0, only_z)[0]
for tilt, saturation in ((tilt_before, saturation_before),
                         (tilt_after, saturation_after)):
    assert abs(np.sin(np.radians(tilt)) - perpendicular_field / saturation) < 1e-5

along_x = [guide, 0, 0]
azimuth_equal = equilibrium(e0, e0, along_x)[1]
azimuth_unequal = equilibrium(e0, -e0, along_x)[1]
assert abs(azimuth_equal) < 1e-3
assert abs(np.cos(np.radians(azimuth_unequal))
           - ms * guide / (4 * b_me * e0)) < 1e-5
both_fields = [guide * np.cos(np.pi / 6), guide * np.sin(np.pi / 6),
               perpendicular_field]
both_before = equilibrium(0, 0, both_fields)
both_after = equilibrium(e0, e0, both_fields)
assert abs(both_before[1] - 30) < 1e-3 and abs(both_after[1] - 30) < 1e-3
assert both_after[0] > both_before[0] + 1

# Indirect azimuth change when another in-plane anisotropy is present
indirect = {}
for bz in (0.0, perpendicular_field):
    for strain in (0.0, e0):
        tilt, azimuth = equilibrium(strain, strain, [0, weak_guide, bz], k_in_plane)
        indirect[bz, strain] = azimuth
        expected = ms * weak_guide / (2 * k_in_plane * np.cos(np.radians(tilt)))
        assert abs(np.sin(np.radians(azimuth)) - expected) < 1e-5
assert abs(indirect[0.0, e0] - indirect[0.0, 0.0]) < 1e-3
assert indirect[perpendicular_field, e0] > indirect[perpendicular_field, 0.0] + 1

# Sizes of neglected effects
tilt_with_self = equilibrium(e0, e0, only_z, include_self=True)[0]
diagonal_guide = [guide / np.sqrt(2), guide / np.sqrt(2), 0]
imbalance_angle = abs(equilibrium(e0 * (1 + strain_imbalance / 2),
                                  e0 * (1 - strain_imbalance / 2),
                                  diagonal_guide)[1] - 45)
thermal_strain = expansion_mismatch * temperature_change
thermal_k = abs(perpendicular_constant(thermal_strain) - perpendicular_constant(0))
volume = np.pi * patch_diameter**2 * thickness / 4
thermal_angle = np.degrees(np.sqrt(boltzmann * temperature / (ms * guide * volume)))
ratio = thickness / patch_diameter
ecc = np.sqrt(1 - ratio**2)
nz = (1 - ratio * np.arcsin(ecc) / ecc) / ecc**2
edge_k = k_shape * (1 - (nz - (1 - nz) / 2))


def modulation_energy(k_per_um):
    k = k_per_um * 1e6
    kt = k * thickness
    return exchange * k**2 - k_shape * (1 + np.expm1(-kt) / kt)


modulation = minimize_scalar(modulation_energy, bounds=(0.1, 200),
                             method="bounded", options={"xatol": 1e-7})
assert modulation.success and -modulation.fun < abs(k_strained)


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Young's modulus (rough)", young / 1e9, "GPa", 0)
show("Poisson ratio (rough)", poisson, "(no unit)")
show("saturation magnetostriction (rough)", lambda_s * 1e6, "ppm", 0)
show("magnetization (rough)", ms / 1e3, "kA/m", 0)
show("film thickness", thickness * 1e9, "nm", 1)
show("interface anisotropy (rough)", k_interface * 1e3, "mJ/m2")
show("piezoelectric d31 (rough)", d31 * 1e12, "pm/V", 0)
show("electric drive field", drive_field / 1e8, "MV/cm", 3)
show("plate thickness", plate_thickness * 1e3, "mm")
show("plate voltage", drive_field * plate_thickness, "V", 0)
show("equal in-plane strain e0", e0 * 1e6, "ppm", 0)
show("normal strain ezz from e0", ezz * 1e6, "ppm", 1)
show("shear modulus", shear / 1e9, "GPa")
show("magnetoelastic constant B", b_me / 1e6, "MJ/m3", 3)
show("biaxial stress", sigma / 1e6, "MPa", 1)
show("dK, direct in-plane part", direct_part / 1e3, "kJ/m3", 3)
show("dK, Poisson part", poisson_part / 1e3, "kJ/m3", 3)
show("dK, total from minimized energy", delta_k_numeric / 1e3, "kJ/m3", 3)
show("shape anisotropy cost", k_shape / 1e3, "kJ/m3", 1)
show("K before strain", k_zero / 1e3, "kJ/m3")
show("K after strain", k_strained / 1e3, "kJ/m3")
show("strain needed for K = 0", -k_zero / delta_k * e0 * 1e6, "ppm", 0)
show("saturation field before", saturation_before * 1e3, "mT")
show("saturation field after", saturation_after * 1e3, "mT")
show("applied perpendicular field", perpendicular_field * 1e3, "mT", 0)
show("tilt out of plane before, no guide", tilt_before, "degree")
show("tilt out of plane after, no guide", tilt_after, "degree")
show("in-plane guide field", guide * 1e3, "mT", 0)
show("azimuth from guide, equal strain", abs(azimuth_equal), "degree")
show("azimuth from guide, exx=e0 and eyy=-e0", azimuth_unequal, "degree")
show("in-plane energy range, exx=e0 and eyy=-e0", spread_unequal / 1e3, "kJ/m3", 3)
show("both fields, guide at 30 degree: tilt before", both_before[0], "degree")
show("both fields, guide at 30 degree: tilt after", both_after[0], "degree")
show("both fields: azimuth after", both_after[1], "degree")
show("indirect case: in-plane anisotropy Ku", k_in_plane / 1e3, "kJ/m3", 1)
show("indirect case: guide field along y", weak_guide * 1e3, "mT", 1)
show("indirect case, no normal field: azimuth before", indirect[0.0, 0.0], "degree")
show("indirect case, no normal field: azimuth after", indirect[0.0, e0], "degree")
show("indirect case, normal field: azimuth before",
     indirect[perpendicular_field, 0.0], "degree")
show("indirect case, normal field: azimuth after",
     indirect[perpendicular_field, e0], "degree")
print(f"cubic (110) model: c11, c12, c44 = {cubic[0]/1e9:.0f}, "
      f"{cubic[1]/1e9:.0f}, {cubic[2]/1e9:.0f} GPa; "
      f"B1, B2 = {cubic[3]/1e6:.0f}, {cubic[4]/1e6:.0f} MJ/m3")
show("cubic (110): energy [1-10] minus [001]", cubic_difference / 1e3, "kJ/m3", 3)
show("neglected self-strain energy range", np.ptp(self_energy) / 1e3, "kJ/m3", 3)
show("tilt after, with self-strain", tilt_with_self, "degree")
show("assumed strain imbalance", strain_imbalance * 100, "percent", 0)
show("azimuth error from imbalance, guide at 45 degree", imbalance_angle, "degree")
print(f"thermal mismatch (rough): {expansion_mismatch*1e6:.0f} ppm/K "
      f"over {temperature_change:.0f} K")
show("K change from thermal mismatch", thermal_k / 1e3, "kJ/m3", 3)
print(f"patch diameter: {patch_diameter*1e6:.0f} um; "
      f"temperature: {temperature:.0f} K")
show("rms thermal azimuth of uniform patch", thermal_angle, "degree", 3)
show("K change for a spheroid, about a quarter of the flat-disc value", edge_k / 1e3, "kJ/m3", 3)
show("exchange stiffness (rough)", exchange * 1e12, "pJ/m", 0)
show("largest energy gain from modulation", -modulation.fun / 1e3, "kJ/m3")
show("modulation wavelength", 2 * np.pi / modulation.x * 1e3, "nm", 0)
show("breakdown field (rough)", breakdown_field / 1e8, "MV/cm")
show("drive field / breakdown field", drive_field / breakdown_field, "(no unit)")
print("no test failed")
```

Running it gives:

```
Young's modulus (rough): 160 GPa
Poisson ratio (rough): 0.30 (no unit)
saturation magnetostriction (rough): 30 ppm
magnetization (rough): 1000 kA/m
film thickness: 1.5 nm
interface anisotropy (rough): 0.90 mJ/m2
piezoelectric d31 (rough): -200 pm/V
electric drive field: 0.020 MV/cm
plate thickness: 0.20 mm
plate voltage: 400 V
equal in-plane strain e0: -400 ppm
normal strain ezz from e0: 342.9 ppm
shear modulus: 61.54 GPa
magnetoelastic constant B: -5.538 MJ/m3
biaxial stress: -91.4 MPa
dK, direct in-plane part: 2.215 kJ/m3
dK, Poisson part: 1.899 kJ/m3
dK, total from minimized energy: 4.114 kJ/m3
shape anisotropy cost: 628.3 kJ/m3
K before strain: -28.32 kJ/m3
K after strain: -24.20 kJ/m3
strain needed for K = 0: -2753 ppm
saturation field before: 56.64 mT
saturation field after: 48.41 mT
applied perpendicular field: 30 mT
tilt out of plane before, no guide: 31.98 degree
tilt out of plane after, no guide: 38.30 degree
in-plane guide field: 5 mT
azimuth from guide, equal strain: 0.00 degree
azimuth from guide, exx=e0 and eyy=-e0: 55.65 degree
in-plane energy range, exx=e0 and eyy=-e0: 4.431 kJ/m3
both fields, guide at 30 degree: tilt before: 28.77 degree
both fields, guide at 30 degree: tilt after: 33.47 degree
both fields: azimuth after: 30.00 degree
indirect case: in-plane anisotropy Ku: 2.0 kJ/m3
indirect case: guide field along y: 2.0 mT
indirect case, no normal field: azimuth before: 30.00 degree
indirect case, no normal field: azimuth after: 30.00 degree
indirect case, normal field: azimuth before: 35.12 degree
indirect case, normal field: azimuth after: 37.57 degree
cubic (110) model: c11, c12, c44 = 250, 150, 100 GPa; B1, B2 = -5, 5 MJ/m3
cubic (110): energy [1-10] minus [001]: -3.667 kJ/m3
neglected self-strain energy range: 0.057 kJ/m3
tilt after, with self-strain: 38.42 degree
assumed strain imbalance: 5 percent
azimuth error from imbalance, guide at 45 degree: 1.27 degree
thermal mismatch (rough): 5 ppm/K over 10 K
K change from thermal mismatch: 0.514 kJ/m3
patch diameter: 10 um; temperature: 300 K
rms thermal azimuth of uniform patch: 0.152 degree
K change for a spheroid, about a quarter of the flat-disc value: 0.222 kJ/m3
exchange stiffness (rough): 15 pJ/m
largest energy gain from modulation: 3.64 kJ/m3
modulation wavelength: 406 nm
breakdown field (rough): 0.10 MV/cm
drive field / breakdown field: 0.20 (no unit)
no test failed
```
